# Wedge angles and closure strain in a ferroelectric flux-closure quadrant: a numerical check

```python
"""
Result under test: four stress-free tetragonal domains in a flux-closure
vortex have wedge angles 2*arctan(t), t = c/a, whose sum exceeds a full turn by
    excess = 8*arctan(t) - 2*pi   (about 2.28 degrees for t = 1.01).
Forcing them to close makes a wedge disclination. For an isotropic cylinder of
radius R, free surface, plane strain, Ep = E/(1-nu^2), nup = nu/(1-nu):
    energy per length        W = Ep*excess^2*R^2/(32*pi)
    radial stress            -(Ep*excess/(4*pi))*ln(r/R)
    hoop stress              -(Ep*excess/(4*pi))*(ln(r/R)+1)
    hoop minus radial strain -excess*(1+nup)/(4*pi)
The geometry is tested by assembling stretched domains wall to wall, the
elasticity by finite elements that are given only the spontaneous strains.
"""
import numpy as np
from scipy.constants import e as electron_charge
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def unit(angle):
    return np.array([np.cos(angle), np.sin(angle)])


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def stretch(axis, t):
    return np.eye(2) + (t - 1) * np.outer(axis, axis)


def direction(v):
    return np.arctan2(v[1], v[0])


def wrap(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


def excess_formula(t):
    return 8 * np.arctan(t) - 2 * np.pi


def assemble(t, vortex=True):
    """Join four stretched wedges wall to wall; return the overshoot of the
    last wall past the first, the wall vectors and the polarizations."""
    wall = unit(-np.pi / 4)
    first = direction(wall)
    starts, ends, polarizations = [], [], []
    for k in range(4):
        bisector = k * np.pi / 2
        if vortex:
            p = unit(bisector + np.pi / 2)
        else:
            p = (-1) ** k * unit(bisector)
        U = stretch(p, t)
        start = U @ unit(bisector - np.pi / 4)
        end = U @ unit(bisector + np.pi / 4)
        turn = rotation(direction(wall) - direction(start))
        starts.append(turn @ start)
        ends.append(turn @ end)
        polarizations.append(turn @ p)
        wall = turn @ end
    return wrap(direction(wall) - first), starts, ends, polarizations


def closed_quadrant(eta, young, nu, square=False, n_r=60, n_t=120):
    """Linear elastic energy of a coherent vortex of four domains with
    spontaneous strain eta along c; disc radius or square half side = 1."""
    theta = 2 * np.pi * np.arange(n_t) / n_t
    rim = np.ones(n_t)
    if square:
        rim = 1 / np.maximum(abs(np.cos(theta)), abs(np.sin(theta)))
    rays = np.column_stack([np.cos(theta), np.sin(theta)]) * rim[:, None]
    nodes = np.vstack([[[0.0, 0.0]]] +
                      [rays * i / n_r for i in range(1, n_r + 1)])
    j = np.arange(n_t)
    jn = (j + 1) % n_t
    triangles = [np.column_stack([0 * j, 1 + j, 1 + jn])]
    for i in range(n_r - 1):
        inner, outer = 1 + i * n_t, 1 + (i + 1) * n_t
        triangles.append(np.column_stack([inner + j, outer + j, outer + jn]))
        triangles.append(np.column_stack([inner + j, outer + jn, inner + jn]))
    tri = np.vstack(triangles)
    x, y = nodes[tri, 0], nodes[tri, 1]
    b = np.roll(y, -1, axis=1) - np.roll(y, -2, axis=1)
    c = np.roll(x, -2, axis=1) - np.roll(x, -1, axis=1)
    twice_area = np.sum(x * b, axis=1)
    assert np.all(twice_area > 0)
    area = twice_area / 2
    B = np.zeros((len(tri), 3, 6))
    B[:, 0, 0::2] = b
    B[:, 1, 1::2] = c
    B[:, 2, 0::2] = c
    B[:, 2, 1::2] = b
    B /= twice_area[:, None, None]
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    mu = young / (2 * (1 + nu))
    D = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, mu]])
    centre = nodes[tri].mean(axis=1)
    phi = np.arctan2(centre[:, 1], centre[:, 0])
    sector = np.round(phi / (np.pi / 2))
    c_axis = sector * np.pi / 2 + np.pi / 2
    px, py = np.cos(c_axis), np.sin(c_axis)
    spontaneous = eta * np.column_stack([px**2, py**2, 2 * px * py])
    BtD = np.einsum('eki,kl->eil', B, D) * area[:, None, None]
    K_el = np.einsum('eil,elj->eij', BtD, B)
    f_el = np.einsum('eil,el->ei', BtD, spontaneous)
    dof = np.stack([2 * tri, 2 * tri + 1], axis=2).reshape(len(tri), 6)
    size = 2 * len(nodes)
    rows = np.repeat(dof, 6, axis=1).ravel()
    cols = np.tile(dof, (1, 6)).ravel()
    K = coo_matrix((K_el.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    f = np.bincount(dof.ravel(), weights=f_el.ravel(), minlength=size)
    # remove rigid motion: centre fixed, one rim node kept from turning
    pinned = [0, 1, 2 * (1 + (n_r - 1) * n_t) + 1]
    free = np.setdiff1d(np.arange(size), pinned)
    u = np.zeros(size)
    u[free] = spsolve(K[free][:, free].tocsc(), f[free])
    elastic = np.einsum('eki,ei->ek', B, u[dof]) - spontaneous
    energy = 0.5 * np.sum(area * np.einsum('ek,kl,el->e', elastic, D, elastic))
    trace = 2 * (lam + mu) * (elastic[:, 0] + elastic[:, 1])
    hoop_minus_radial = (-(elastic[:, 0] - elastic[:, 1]) * np.cos(2 * phi)
                         - elastic[:, 2] * np.sin(2 * phi))
    radius = np.hypot(centre[:, 0], centre[:, 1])
    off_bisector = abs(phi - sector * np.pi / 2)
    return energy, radius, off_bisector, area, trace, hoop_minus_radial


# ---- inputs: rough values in the regime of barium titanate
ratio = 1.01
young = 120e9          # Pa
nu = 0.3
wall_energy = 0.010    # J/m^2
R = 10e-9              # m
r_near = 1e-9          # m
deg = 180 / np.pi

# ---- geometry tests
for t in (1.005, ratio, 1.06):
    U1, U2 = stretch(unit(0), t), stretch(unit(np.pi / 2), t)
    wall_angle = brentq(lambda q: np.linalg.norm(U1 @ unit(q))
                        - np.linalg.norm(U2 @ unit(q)), 0.2, 1.4, xtol=1e-14)
    assert abs(wall_angle - np.pi / 4) < 1e-10
    overshoot, starts, ends, pol = assemble(t)
    assert abs(overshoot - excess_formula(t)) < 1e-10
    assert abs(overshoot - 8 * np.arctan((t - 1) / (t + 1))) < 1e-10
    for k in range(4):
        cosine = starts[k] @ ends[k] / np.linalg.norm(starts[k])
        cosine /= np.linalg.norm(ends[k])
        assert abs(np.arccos(cosine) - 2 * np.arctan(t)) < 1e-10
    for k in range(3):
        assert np.allclose(ends[k], starts[k + 1], atol=1e-12)
        normal = rotation(np.pi / 2) @ ends[k] / np.linalg.norm(ends[k])
        assert abs(normal @ (pol[k + 1] - pol[k])) < 1e-12
        turn = wrap(direction(pol[k + 1]) - direction(pol[k]))
        assert abs(turn - 2 * np.arctan(t)) < 1e-10
    gap = assemble(t, vortex=False)[0]
    assert abs(gap + excess_formula(t)) < 1e-10

overshoot, starts, ends, pol = assemble(ratio)
excess = excess_formula(ratio)
assert abs(excess * deg - 2.28) < 0.005

# ---- elastic tests: small-strain limit, where the excess is 4*(t-1)
eta = ratio - 1
small_excess = 4 * eta
assert abs(small_excess / excess - 1) < 2 * eta
for poisson in (0.1, nu):
    Ep1 = 1 / (1 - poisson**2)
    nup1 = poisson / (1 - poisson)
    W_fe, rad, off, area, trace, diff = closed_quadrant(eta, 1.0, poisson)
    W_formula = Ep1 * small_excess**2 / (32 * np.pi)
    fe_ratio = W_fe / W_formula
    assert abs(fe_ratio - 1) < 0.01      # mesh error of linear triangles
    scale = Ep1 * small_excess / (4 * np.pi)
    diff_formula = -small_excess * (1 + nup1) / (4 * np.pi)
    for low, high in ((0.1, 0.2), (0.3, 0.5), (0.5, 0.7), (0.8, 1.0)):
        band = (rad > low) & (rad < high)
        fe_trace = np.average(trace[band], weights=area[band])
        formula_trace = np.average(-scale * (2 * np.log(rad[band]) + 1),
                                   weights=area[band])
        assert abs(fe_trace - formula_trace) < 0.03 * scale
        near = band & (off < 0.2)
        fe_diff = np.average(diff[near], weights=area[near])
        assert abs(fe_diff / diff_formula - 1) < 0.03
W_square = closed_quadrant(eta, 1.0, nu, square=True)[0]
square_factor = W_square / W_fe

# ---- worked example
Ep = young / (1 - nu**2)
nup = nu / (1 - nu)
W = Ep * excess**2 * R**2 / (32 * np.pi)
walls = 4 * R * wall_energy
R_equal = 128 * np.pi * wall_energy / (Ep * excess**2)
assert abs(Ep * excess**2 * R_equal**2 / (32 * np.pi)
           / (4 * R_equal * wall_energy) - 1) < 1e-12
to_eV_nm = 1e-9 / electron_charge
stress_unit = Ep * excess / (4 * np.pi)
radial_near = -stress_unit * np.log(r_near / R)
hoop_near = -stress_unit * (np.log(r_near / R) + 1)
strain_diff = -excess * (1 + nup) / (4 * np.pi)
closed_ratio = ratio * (1 + strain_diff)
shift = excess_formula(ratio + 0.001) - excess

print(f"c/a (rough, barium titanate): {ratio:.3f}")
print(f"half-angle arctan(c/a): {np.arctan(ratio)*deg:.4f} deg")
print(f"one wedge angle: {2*np.arctan(ratio)*deg:.4f} deg")
print(f"excess of one wedge over 90 deg: {excess*deg/4:.4f} deg")
print(f"sum of four wedges: {8*np.arctan(ratio)*deg:.4f} deg")
print(f"excess over full turn, formula: {excess*deg:.4f} deg")
print(f"excess over full turn, formula: {excess:.6f} rad")
print(f"overshoot from assembled domains: {overshoot*deg:.4f} deg")
print(f"small-strain estimate 4(c/a-1): {small_excess*deg:.4f} deg")
print(f"c along bisectors, signed: {assemble(ratio, False)[0]*deg:.4f} deg")
turn = wrap(direction(pol[1]) - direction(pol[0]))
print(f"turn of polarization at a free wall: {turn*deg:.4f} deg")
print(f"change of excess for c/a + 0.001: {shift*deg:.4f} deg")
print(f"excess for c/a = 1.06: {excess_formula(1.06)*deg:.3f} deg")
print(f"Young modulus (rough): {young/1e9:.0f} GPa")
print(f"Poisson ratio (rough): {nu:.2f}")
print(f"plane-strain modulus E': {Ep/1e9:.1f} GPa")
print(f"plane-strain ratio nu': {nup:.4f}")
print(f"90-degree wall energy (rough): {wall_energy*1e3:.0f} mJ/m^2")
print(f"cylinder radius: {R*1e9:.0f} nm")
print(f"closure energy per length: {W*to_eV_nm:.3f} eV/nm")
print(f"energy of four walls per length: {walls*to_eV_nm:.3f} eV/nm")
print(f"radius where the two are equal: {R_equal*1e9:.1f} nm")
print(f"finite-element energy / formula: {fe_ratio:.4f}")
print(f"square (half side = R) / disc energy: {square_factor:.3f}")
print(f"stress unit E' excess/(4 pi): {stress_unit/1e9:.3f} GPa")
print(f"radial stress at {r_near*1e9:.0f} nm: {radial_near/1e9:.3f} GPa")
print(f"hoop stress at {r_near*1e9:.0f} nm: {hoop_near/1e9:.3f} GPa")
print(f"hoop stress at the rim: {-stress_unit/1e9:.3f} GPa")
print(f"hoop minus radial elastic strain: {strain_diff*100:.3f} %")
print(f"c/a on bisectors, closed isotropic disc, approx.: {closed_ratio:.4f}")
print(f"share of tetragonality lost there, approx.: "
      f"{(ratio-closed_ratio)/(ratio-1)*100:.0f} %")
print("no test failed")
```

It prints:

```
c/a (rough, barium titanate): 1.010
half-angle arctan(c/a): 45.2851 deg
one wedge angle: 90.5701 deg
excess of one wedge over 90 deg: 0.5701 deg
sum of four wedges: 362.2804 deg
excess over full turn, formula: 2.2804 deg
excess over full turn, formula: 0.039801 rad
overshoot from assembled domains: 2.2804 deg
small-strain estimate 4(c/a-1): 2.2918 deg
c along bisectors, signed: -2.2804 deg
turn of polarization at a free wall: 90.5701 deg
change of excess for c/a + 0.001: 0.2268 deg
excess for c/a = 1.06: 13.347 deg
Young modulus (rough): 120 GPa
Poisson ratio (rough): 0.30
plane-strain modulus E': 131.9 GPa
plane-strain ratio nu': 0.4286
90-degree wall energy (rough): 10 mJ/m^2
cylinder radius: 10 nm
closure energy per length: 1.297 eV/nm
energy of four walls per length: 2.497 eV/nm
radius where the two are equal: 19.3 nm
finite-element energy / formula: 1.0009
square (half side = R) / disc energy: 1.131
stress unit E' excess/(4 pi): 0.418 GPa
radial stress at 1 nm: 0.962 GPa
hoop stress at 1 nm: 0.544 GPa
hoop stress at the rim: -0.418 GPa
hoop minus radial elastic strain: -0.452 %
c/a on bisectors, closed isotropic disc, approx.: 1.0054
share of tetragonality lost there, approx.: 46 %
no test failed
```
